\section*{Office hours: how much light stays in a luminescent concentrator?}

\textbf{Lecturer:} Take a model laminate: Si nanocrystals in a flat slab with smooth parallel faces, air outside, and one refractive index throughout, assumed to be $n=$ 1.5. The nanocrystals emit isotropically with an assumed quantum yield of one. Light inside the two escape cones leaves through the faces without reabsorption. A trapped photon is either reabsorbed, with an assumed probability $r=$ 0.8 after every emission, or collected at an edge. What fraction $Q$ of the absorbed photons reaches the edges?

\subsection*{The attempt (wrong)}

\textbf{Student:} Total internal reflection starts at $\sin\theta_c=1/n$, with $\theta$ measured from the face normal. The two cones take the fraction
\begin{equation}
\frac{2\cdot 2\pi}{4\pi}\int_0^{\theta_c}\sin\theta\,d\theta = 1-\cos\theta_c ,
\end{equation}
so the trapped fraction is
\begin{equation}
p=\cos\theta_c=\sqrt{1-\frac{1}{n^2}} ,
\end{equation}
which is 74.5\,\%. Reabsorption merely delays the trapped photons, because the quantum yield is one. Summing over the number $m$ of reabsorptions,
\begin{equation}
Q_{\text{wrong}}=p\sum_{m=0}^{\infty} r^m(1-r)=p . \label{wrong}
\end{equation}
So 74.5\,\% reaches the edges, whatever $r$ is.

\subsection*{The symptom}

\textbf{Lecturer:} Count the photons that come out. How many emissions does your sum imply per absorbed photon?

\textbf{Student:} One at first, then $pr$, $pr^2$, and so on:
\begin{equation}
N_{\text{wrong}}=1+p\sum_{m=1}^{\infty}r^m=1+\frac{pr}{1-r} .
\end{equation}

\textbf{Lecturer:} Each emission is isotropic, so each sends the fraction $1-p$ out through the faces. Add your edge light:
\begin{equation}
(1-p)N_{\text{wrong}}+Q_{\text{wrong}}
=1+\frac{(1-p)\,pr}{1-r} .
\end{equation}
That is 1.76 photons out for one absorbed. A quantum yield of one permits one.

\subsection*{The faulty line}

\textbf{Student:} I object to charging for the cones again. A totally reflected ray between parallel faces keeps its angle, so it stays trapped.

\textbf{Lecturer:} The ray does, until it is absorbed. The next photon is emitted isotropically, so its direction does not depend on the old one. It falls into an escape cone with probability $1-p$, just as the first did. The faulty line is Eq.~(\ref{wrong}): it has one factor $p$ for the whole history, where each emission needs its own.

\subsection*{The mended derivation}

\textbf{Student:} Then a photon collected after $m$ reabsorptions has survived $m+1$ emissions:
\begin{equation}
Q=\sum_{m=0}^{\infty}p^{m+1}r^m(1-r)=\frac{p(1-r)}{1-pr} .
\end{equation}

\textbf{Lecturer:} Now repeat the count. The number of emissions is $N=\sum_m (pr)^m=1/(1-pr)$, and
\begin{equation}
(1-p)N+Q=\frac{1-p+p-pr}{1-pr}=1 .
\end{equation}
The photons balance.

\subsection*{The size of the error}

\textbf{Student:} With our values, $Q$ is 36.9\,\% instead of 74.5\,\%.

\textbf{Lecturer:} You overstated the edge light by the factor
\begin{equation}
\frac{Q_{\text{wrong}}}{Q}=\frac{1-pr}{1-r} ,
\end{equation}
here 2.02. At $r=0$ the factor is one, and the single trapping fraction is then the right answer.

\subsection*{One more objection}

\textbf{Student:} Thermodynamics permits a large concentration when the emitted photon has less energy. Doesn't that rescue my figure?

\textbf{Lecturer:} Derive the limit and see what it contains. A field mode with mean occupation $f$ has entropy $k[(1+f)\ln(1+f)-f\ln f]$, so adding a photon raises it by $k\ln(1+1/f)$. Absorb at $E_1$ from a field with occupation $f_1$, emit at $E_2<E_1$ into one with $f_2$, and give the difference as heat to glass at temperature $T$. In steady state the nanocrystals' own entropy is unchanged, so the second law requires
\begin{equation}
\ln\!\left(1+\frac1{f_2}\right)-\ln\!\left(1+\frac1{f_1}\right)+\frac{E_1-E_2}{kT}\ge 0 .
\end{equation}

\textbf{Student:} For $f_1,f_2\ll1$ this gives $f_2/f_1\le e^{(E_1-E_2)/kT}$.

\textbf{Lecturer:} Define brightness as photons per area, time, solid angle and frequency interval: $B=2n^2E^2f/(hc)^2$. With the same $n$ at both energies, the gain $C=B_2/B_1$ obeys
\begin{equation}
C\le\left(\frac{E_2}{E_1}\right)^2\exp\!\left(\frac{E_1-E_2}{kT}\right) .
\end{equation}
Assume $E_1=$ 1.9 eV, $E_2=$ 1.7 eV and $f_1=$ 10⁻⁷. At 300 K the ceiling is 1830, and $f_2$ there is 2.29 × 10⁻⁴, so the dilute premise holds.

\textbf{Student:} Neither $p$ nor $r$ appears in it.

\textbf{Lecturer:} So it cannot fix $Q$. It caps the brightness of the emitted field; the fraction of photons reaching the edges comes from the count, with one factor $p$ per emission.